# The 4f hyperfine constant and the proportionality of A and g: a numerical check

```python
"""Magnetic hyperfine constant of 4f^n ions and the proportionality of A and g.

Result under test, inside one J multiplet of the Hund term LS:
    sum_i [l - s + 3 rhat (rhat.s)]_i = N_J J,
    A_J = alpha^2 g_N <r^-3> N_J / (2 M_p)            (atomic units),
    N_J J(J+1) = L.J + xi [L(L+1) S.J - 3 (L.S)(L.J)],
    xi = (2l+1-4S) / [S (2l-1)(2l+3)(2L-1)],  l = 3,
and for any doublet of pure J the matrices obey A = (A_J/g_J) g.
g_N: nuclear g factor; M_p: proton mass in electron masses; g_s = 2.
Spin Hamiltonian: mu_B B.g.S + I.A.S with pseudospin S = 1/2.
The many-electron side uses Slater determinants and angular quadrature.
"""
from fractions import Fraction as F
from math import factorial, pi, sqrt
import numpy as np
import scipy.sparse as sp
import sympy as sy
from scipy import constants as const
from scipy.special import lpmv

ORB = 3
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def angular_momentum(j):
    """Cartesian matrices, magnetic quantum number descending from j."""
    m = float(j) - np.arange(int(2 * j) + 1)
    plus = np.diag(np.sqrt(float(j * (j + 1)) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)])


def dot(a, b):
    return sum(a[k] @ b[k] for k in range(3))


def project(ops, states):
    return np.array([states.conj().T @ (op @ states) for op in ops])


def doublet_matrix(ops, pair):
    """Matrix G with O_a = sum_b G_ab S_b in the doublet."""
    small = project(ops, pair)
    return np.einsum('aij,bji->ab', small, PAULI).real


# --- Interaction of an electron with a point nuclear moment ---
X = sy.symbols('x y z', real=True)
R = sy.Matrix(X)
r = sy.sqrt(R.dot(R))
mu = sy.Matrix([1, 2, -3])
vec = mu.cross(R) / r**3
psi = X[0] * X[1] * X[2] * sy.exp(-r)
grad = sy.Matrix([sy.diff(psi, q) for q in X])
curl = sy.Matrix([sy.diff(vec[(k + 2) % 3], X[(k + 1) % 3])
                  - sy.diff(vec[(k + 1) % 3], X[(k + 2) % 3])
                  for k in range(3)])
field = 3 * R * R.dot(mu) / r**5 - mu / r**3
kinetic = (sum(sy.diff(vec[k] * psi, X[k]) for k in range(3))
           + vec.dot(grad)) / 2
orbital = mu.dot(R.cross(grad)) / r**3
point = {X[0]: 0.7, X[1]: -0.4, X[2]: 1.1}
for difference in list(curl - field) + [kinetic - orbital]:
    assert abs(float(difference.subs(point).evalf())) < 1e-12

# --- One-electron operators from angular quadrature ---
nodes, weights = np.polynomial.legendre.leggauss(10)
phi = 2 * pi * np.arange(16) / 16
ct, ph = [u.ravel() for u in np.meshgrid(nodes, phi, indexing='ij')]
wt = np.repeat(weights, 16) * 2 * pi / 16
st = np.sqrt(1 - ct**2)
rhat = np.array([st * np.cos(ph), st * np.sin(ph), ct])


def harmonic(m):
    k = abs(m)
    norm = sqrt((2 * ORB + 1) / (4 * pi)
                * factorial(ORB - k) / factorial(ORB + k))
    y = norm * lpmv(k, ORB, ct) * np.exp(1j * k * ph)
    return y if m >= 0 else (-1)**k * y.conj()


Y = np.array([harmonic(m) for m in range(ORB, -ORB - 1, -1)])
assert np.allclose((Y.conj() * wt) @ Y.T, np.eye(7), atol=1e-12)
lop, sop = angular_momentum(ORB), angular_momentum(F(1, 2))
one_l = [np.kron(np.eye(2), lop[a]) for a in range(3)]
one_s = [np.kron(sop[a], np.eye(7)) for a in range(3)]
one_n = []
for a in range(3):
    total = one_l[a].astype(complex)
    for b in range(3):
        q = (Y.conj() * (wt * rhat[a] * rhat[b])) @ Y.T
        equivalent = (np.eye(7) * (a == b) / 3
                      - 2 / ((2 * ORB - 1) * (2 * ORB + 3))
                      * ((lop[a] @ lop[b] + lop[b] @ lop[a]) / 2
                         - np.eye(7) * (a == b) * ORB * (ORB + 1) / 3))
        assert np.allclose(q, equivalent, atol=1e-12)
        total = total + np.kron(sop[b], 3 * q - np.eye(7) * (a == b))
    one_n.append(total)

# --- Many-electron operators in the Fock space of 14 spin orbitals ---
NORB = 14
lower = sp.csr_matrix([[0., 1.], [0., 0.]])
annihilate = []
for i in range(NORB):
    signs = np.array([(-1.0)**bin(k).count('1') for k in range(2**i)])
    left = sp.kron(sp.diags(signs), lower)
    annihilate.append(sp.kron(left, sp.identity(2**(NORB - 1 - i))).tocsr())


def many_body(one):
    one = np.where(abs(one) < 1e-13, 0, one)
    result = sp.csr_matrix((2**NORB, 2**NORB), dtype=complex)
    for i in range(NORB):
        row = sp.csr_matrix((2**NORB, 2**NORB), dtype=complex)
        for j in np.nonzero(one[i])[0]:
            row = row + one[i, j] * annihilate[j]
        result = result + annihilate[i].T @ row
    return result.tocsr()


fock_n = [many_body(o) for o in one_n]
fock_m = [many_body(one_l[a] + 2 * one_s[a]) for a in range(3)]
fock_lm = many_body(one_l[0] - 1j * one_l[1])
fock_sm = many_body(one_s[0] - 1j * one_s[1])
count = np.array([bin(k).count('1') for k in range(2**NORB)])


def hund(n):
    up, down = min(n, 7), max(n - 7, 0)
    S = F(up - down, 2)
    L = sum(ORB - k for k in range(up)) + sum(ORB - k for k in range(down))
    return L, S, (abs(L - S) if n < 7 else L + S)


def constants_of_multiplet(L, S, J):
    jj, ll, ss = J * (J + 1), L * (L + 1), S * (S + 1)
    ls, lj, sj = (jj - ll - ss) / 2, (jj + ll - ss) / 2, (jj - ll + ss) / 2
    xi = F(2 * ORB + 1 - 4 * S) / (S * (2*ORB - 1) * (2*ORB + 3) * (2*L - 1))
    if J == 0:
        return xi, None, None
    return xi, (lj + xi * (ll * sj - 3 * ls * lj)) / jj, 1 + sj / jj


def term_states(n, L, S):
    """Product states |M_L, M_S> generated from the stretched determinant."""
    idx = np.where(count == n)[0]
    occupied = list(range(min(n, 7))) + [7 + k for k in range(max(n - 7, 0))]
    start = sum(2**(NORB - 1 - i) for i in occupied)
    v = (idx == start).astype(complex)
    lm, sm = fock_lm[idx][:, idx], fock_sm[idx][:, idx]
    columns = []
    for a in range(2 * L + 1):
        w = v.copy()
        for b in range(int(2 * S) + 1):
            columns.append(w)
            ms = S - b
            if ms > -S:
                w = sm @ w / sqrt(S * (S + 1) - ms * (ms - 1))
        ml = L - a
        if ml > -L:
            v = lm @ v / sqrt(L * (L + 1) - ml * (ml - 1))
    return idx, np.array(columns).T


saved = {}
print("Hund ground multiplets of 4f^n (dimensionless)")
for n in range(1, 14):
    L, S, J = hund(n)
    xi, NJ, gJ = constants_of_multiplet(L, S, J)
    idx, V = term_states(n, L, S)
    assert np.allclose(V.conj().T @ V, np.eye(V.shape[1]), atol=1e-10)
    N = project([o[idx][:, idx] for o in fock_n], V)
    M = project([o[idx][:, idx] for o in fock_m], V)
    Lo = np.array([np.kron(o, np.eye(int(2*S) + 1))
                   for o in angular_momentum(L)])
    So = np.array([np.kron(np.eye(2*L + 1), o)
                   for o in angular_momentum(S)])
    LS = dot(Lo, So)
    closed = np.array([Lo[a] + float(xi) * (L * (L + 1) * So[a]
                       - 1.5 * (Lo[a] @ LS + LS @ Lo[a])) for a in range(3)])
    assert np.allclose(N, closed, atol=1e-9)
    Jo = Lo + So
    value, vector = np.linalg.eigh(dot(Jo, Jo))
    W = vector[:, abs(value - float(J * (J + 1))) < 1e-6]
    assert W.shape[1] == int(2 * J) + 1
    if J > 0:
        JW = project(Jo, W)
        assert np.allclose(project(N, W), float(NJ) * JW, atol=1e-9)
        assert np.allclose(project(M, W), float(gJ) * JW, atol=1e-9)
        assert np.allclose(project(So, W), float(gJ - 1) * JW, atol=1e-9)
        if n in (1, 13):
            assert NJ == F(ORB * (ORB + 1)) / (J * (J + 1))
        print(f"n={n:2d} L={L} S={S} J={J} g_J={gJ}={float(gJ):.5f}"
              f" N_J={NJ}={float(NJ):.5f}")
    if n in (2, 11):
        saved[n] = (L, S, J, xi, NJ, gJ, N, M, Lo, So, W)

# --- Model ion: hyperfine constant in two unit systems ---
L, S, J, xi, NJ, gJ, N, M, Lo, So, W = saved[11]
r3, gN = 10.0, 1.0
alpha = const.fine_structure
mp = const.physical_constants['proton-electron mass ratio'][0]
hartree_hz = const.physical_constants['hartree-hertz relationship'][0]
muB = const.physical_constants['Bohr magneton'][0]
muN = const.physical_constants['nuclear magneton'][0]
a0 = const.physical_constants['Bohr radius'][0]
pref_au = alpha**2 * gN * r3 / (2 * mp)
pref = pref_au * hartree_hz / 1e6
pref_si = const.mu_0 / (4*pi) * 2*muB*gN*muN * r3 / a0**3 / const.h / 1e6
assert abs(pref / pref_si - 1) < 1e-7
AJ = pref * float(NJ)
ratio = AJ / float(gJ)
print(f"example 4f^11: <r^-3> = {r3:.1f} a.u., g_N = {gN:.1f}")
print(f"alpha^2 = {alpha**2:.6e}, M_p = {mp:.3f} electron masses")
print(f"xi = {xi} = {float(xi):.6f}")
print(f"prefactor of N_J = {pref_au:.5e} hartree = {pref:.3f} MHz")
print(f"A_J = {pref_au * float(NJ):.5e} hartree = {AJ:.3f} MHz")
print(f"A_J/g_J = {ratio:.3f} MHz")

# --- Every Kramers doublet in a crystal field without symmetry ---
NW, MW, JW = project(N, W), project(M, W), project(Lo + So, W)
rng = np.random.default_rng(4)


def random_quadratic():
    t = rng.normal(size=(3, 3))
    t = t + t.T
    return sum(t[a, b] * JW[a] @ JW[b] for a in range(3) for b in range(3))


q1, q2 = random_quadratic(), random_quadratic()
energy, state = np.linalg.eigh(q1 + 0.02 * q2 @ q2)
assert np.allclose(energy[::2], energy[1::2], atol=1e-8)
worst = 0.0
for k in range(0, len(energy), 2):
    pair = state[:, k:k + 2]
    assert np.allclose(np.trace(project(JW, pair), axis1=1, axis2=2),
                       0, atol=1e-8)
    g, A = doublet_matrix(MW, pair), doublet_matrix(NW, pair)
    worst = max(worst, abs(A - float(NJ / gJ) * g).max())
assert worst < 1e-8
print(f"Kramers doublets tested = {len(energy)//2},"
      f" largest |A/prefactor - (N_J/g_J) g| = {worst:.1e}")

# --- A non-Kramers doublet, where g has rank one ---
NJ2, gJ2, N2, M2, L2, S2, W2 = [saved[2][k] for k in (4, 5, 6, 7, 8, 9, 10)]
J2 = project(L2 + S2, W2)
jp = J2[0] + 1j * J2[1]
jp4 = np.linalg.matrix_power(jp, 4)
energy2, state2 = np.linalg.eigh(J2[2] @ J2[2] + 0.005*(jp4 + jp4.conj().T))
k = np.where(np.diff(energy2) < 1e-8)[0][0]
pair = state2[:, k:k + 2]
g2 = doublet_matrix(project(M2, W2), pair)
A2 = doublet_matrix(project(N2, W2), pair)
sv = np.linalg.svd(g2, compute_uv=False)
assert sv[0] > 0.1 and sv[1] < 1e-8
assert np.allclose(A2, float(NJ2 / gJ2) * g2, atol=1e-8)
print(f"non-Kramers doublet of 4f^2: singular values of g ="
      f" {sv[0]:.4f}, {sv[1]:.4f}, {sv[2]:.4f}")

# --- Rhombic example: principal values and angular dependence ---
eta = 0.05
crystal = (3 * Lo[2] @ Lo[2] - L * (L + 1) * np.eye(len(Lo[2]))
           + eta * (Lo[0] @ Lo[0] - Lo[1] @ Lo[1]))
HJ = project([crystal], W)[0]
energy, state = np.linalg.eigh(HJ)
pair = state[:, :2]
g, A = doublet_matrix(MW, pair), pref * doublet_matrix(NW, pair)
G = g @ g.T
assert np.allclose(G, np.diag(np.diag(G)), atol=1e-8)
gp, Ap = np.sqrt(np.diag(G)), np.sqrt(np.diag(A @ A.T))
print("crystal field b[3Lz^2 - L(L+1) + eta(Lx^2 - Ly^2)],"
      f" b > 0, eta = {eta}")
print(f"gap above ground doublet, pure J = {energy[2]-energy[0]:.4f} b")
for name, gi, Ai in zip('xyz', gp, Ap):
    print(f"axis {name}: g = {gi:.4f}, A = {Ai:.2f} MHz,"
          f" A/g = {Ai/gi:.3f} MHz")

half = angular_momentum(F(1, 2))
zeeman, hyper = 1e-4, 1e-8
print("field in the zx plane, theta from z; K = hyperfine splitting")
for theta in (0, 10, 45, 90):
    t = np.radians(theta)
    n_dir = np.array([np.sin(t), 0, np.cos(t)])
    g_eff = np.linalg.norm(g.T @ n_dir)
    K = ratio * np.linalg.norm(G @ n_dir) / g_eff
    H = np.kron(HJ + zeeman * np.einsum('a,aij->ij', n_dir, MW), np.eye(2))
    H = H + hyper * sum(np.kron(NW[a], half[a]) for a in range(3))
    e = np.linalg.eigvalsh(H)
    direct = pref * (e[1] - e[0] + e[3] - e[2]) / hyper
    assert abs(direct / K - 1) < 1e-3
    assert K / g_eff > ratio * (1 - 1e-9)
    print(f"theta = {theta:2d} deg: g = {g_eff:.4f}, K = {K:.2f} MHz,"
          f" K/g = {K/g_eff:.2f} MHz")


# --- Mixing of different J by the crystal field ---
def mixed_ratio(b):
    """A g^-1 over A_J/g_J; b in units of |lambda|, with lambda < 0."""
    e, v = np.linalg.eigh(-dot(Lo, So) + b * crystal)
    gm, am = doublet_matrix(M, v[:, :2]), doublet_matrix(N, v[:, :2])
    rel = am @ np.linalg.inv(gm) * float(gJ / NJ)
    assert np.allclose(rel, np.diag(np.diag(rel)), atol=1e-7)
    return np.diag(rel)


spread = [np.ptp(mixed_ratio(b)) for b in (1e-4, 5e-5)]
assert spread[1] > 1e-7
assert abs(spread[0] / spread[1] - 2) < 0.05
print("J mixing in the LS term: (A g^-1)/(A_J/g_J) along x, y, z")
for b in (0.001, 0.01, 0.02):
    rx, ry, rz = mixed_ratio(b)
    print(f"b/|lambda| = {b:.3f}: {rx:.5f}, {ry:.5f}, {rz:.5f}")
print(f"spread at b/|lambda| = 1e-4 over spread at 5e-5 ="
      f" {spread[0]/spread[1]:.4f}")
print("tests ok")
```

Printed output:

```
Hund ground multiplets of 4f^n (dimensionless)
n= 1 L=3 S=1/2 J=5/2 g_J=6/7=0.85714 N_J=48/35=1.37143
n= 2 L=5 S=1 J=4 g_J=4/5=0.80000 N_J=296/225=1.31556
n= 3 L=6 S=3/2 J=9/2 g_J=8/11=0.72727 N_J=476/363=1.31129
n= 4 L=6 S=2 J=4 g_J=3/5=0.60000 N_J=224/165=1.35758
n= 5 L=5 S=5/2 J=5/2 g_J=2/7=0.28571 N_J=488/315=1.54921
n= 7 L=0 S=7/2 J=7/2 g_J=2=2.00000 N_J=0=0.00000
n= 8 L=3 S=3 J=6 g_J=3/2=1.50000 N_J=5/9=0.55556
n= 9 L=5 S=5/2 J=15/2 g_J=4/3=1.33333 N_J=32/45=0.71111
n=10 L=6 S=2 J=8 g_J=5/4=1.25000 N_J=23/30=0.76667
n=11 L=6 S=3/2 J=15/2 g_J=6/5=1.20000 N_J=176/225=0.78222
n=12 L=5 S=1 J=6 g_J=7/6=1.16667 N_J=7/9=0.77778
n=13 L=3 S=1/2 J=7/2 g_J=8/7=1.14286 N_J=16/21=0.76190
example 4f^11: <r^-3> = 10.0 a.u., g_N = 1.0
alpha^2 = 5.325135e-05, M_p = 1836.153 electron masses
xi = 2/1485 = 0.001347
prefactor of N_J = 1.45008e-07 hartree = 954.107 MHz
A_J = 1.13428e-07 hartree = 746.323 MHz
A_J/g_J = 621.936 MHz
Kramers doublets tested = 8, largest |A/prefactor - (N_J/g_J) g| = 2.7e-15
non-Kramers doublet of 4f^2: singular values of g = 1.3743, 0.0000, 0.0000
crystal field b[3Lz^2 - L(L+1) + eta(Lx^2 - Ly^2)], b > 0, eta = 0.05
gap above ground doublet, pure J = 4.2962 b
axis x: g = 4.9519, A = 3079.74 MHz, A/g = 621.936 MHz
axis y: g = 13.7482, A = 8550.53 MHz, A/g = 621.936 MHz
axis z: g = 0.9588, A = 596.32 MHz, A/g = 621.936 MHz
field in the zx plane, theta from z; K = hyperfine splitting
theta =  0 deg: g = 0.9588, K = 596.32 MHz, K/g = 621.94 MHz
theta = 10 deg: g = 1.2771, K = 2119.96 MHz, K/g = 1659.98 MHz
theta = 45 deg: g = 3.5665, K = 3025.71 MHz, K/g = 848.36 MHz
theta = 90 deg: g = 4.9519, K = 3079.74 MHz, K/g = 621.94 MHz
J mixing in the LS term: (A g^-1)/(A_J/g_J) along x, y, z
b/|lambda| = 0.001: 0.99986, 0.99991, 0.99825
b/|lambda| = 0.010: 0.99858, 0.99914, 0.98278
b/|lambda| = 0.020: 0.99715, 0.99830, 0.96610
spread at b/|lambda| = 1e-4 over spread at 5e-5 = 1.9998
tests ok
```
